# Semicore local orbitals and the electron count in APW+lo: verification in Python

```python
"""
Result under test: a local orbital (LO) placed at the energy of a filled
semicore shell l adds 2l+1 bands, hence 2(2l+1) occupied electron states.
The shell must then leave the core, or it is counted twice.

Model: simple cubic crystal, one atom per cell, muffin-tin potential that is
a screened Coulomb potential inside the sphere and zero outside.
Hartree atomic units.  l = 1 (2p) is the semicore shell.
  u      radial solution at the valence energy, normalized in the sphere
  udot   its energy derivative
  lo     combination of u and udot that vanishes at the sphere (APW+lo)
  LO     combination of u and a solution at another energy, zero at the sphere
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import simpson, quad
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import spherical_jn, spherical_kn, eval_legendre

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
Z = 12                 # nuclear charge = electrons per neutral cell
SCREEN = 0.40          # screening length, bohr
R = 2.5                # muffin-tin radius, bohr
LATTICE = 6.0          # lattice constant, bohr
E_VAL = 0.2            # valence linearization energy, hartree
E_HIGH = 3.0           # energy of the control LO, hartree
K_MAX = 3.3            # plane-wave cutoff, 1/bohr
L_MAX = 9
L_SEMI = 1
SEATS = 2 * (2 * L_SEMI + 1)

# logarithmic radial grid; two points beyond R serve the slope at R
STEP = 0.0025
N_R = 4800
r_all = R * np.exp(STEP * np.arange(-N_R, 3))
r_in = r_all[:N_R + 1]
M = N_R + 1


def inner_potential(r):
    def bare(s):
        return -(1 + (Z - 1) * np.exp(-s / SCREEN)) / s
    return bare(r) - bare(R)


V_ATOM = inner_potential(r_all)


def radial(energy, l, atom=True):
    """Regular solution packed as [P, H P, f(R), f'(R)], with P = r f."""
    v = V_ATOM if atom else np.zeros_like(r_all)
    g = (l + 0.5)**2 + 2 * r_all**2 * (v - energy)
    w = (1 - STEP**2 * g / 12).tolist()
    charge = Z if atom else 0
    start = r_all[:2]**(l + 0.5) * (1 - charge * r_all[:2] / (l + 1))
    y = start.tolist()
    for i in range(1, len(w) - 1):
        y.append(((12 - 10 * w[i]) * y[i] - w[i - 1] * y[i - 1]) / w[i + 1])
    p = np.array(y) * np.sqrt(r_all)
    p /= np.sqrt(simpson(p[:M]**2 * r_in, dx=STEP))
    f = p / r_all
    c = N_R
    slope = (f[c-2] - 8*f[c-1] + 8*f[c+1] - f[c+2]) / (12 * STEP * R)
    return np.concatenate([p[:M], energy * p[:M], [f[c], slope]])


def energy_derivative(energy, l, atom=True):
    d = 1e-3
    return (radial(energy + d, l, atom)
            - radial(energy - d, l, atom)) / (2 * d)


def sphere_matrices(funcs):
    """Overlap and Hamiltonian (kinetic energy in gradient form)."""
    n = len(funcs)
    o, h = np.zeros((n, n)), np.zeros((n, n))
    for i, a in enumerate(funcs):
        for j, b in enumerate(funcs):
            o[i, j] = simpson(a[:M] * b[:M] * r_in, dx=STEP)
            h[i, j] = simpson(a[:M] * b[M:2*M] * r_in, dx=STEP)
            h[i, j] += 0.5 * R**2 * a[-2] * b[-1]
    # finite-difference slopes limit the symmetry of h
    assert np.allclose(h, h.T, atol=1e-4)
    return o, 0.5 * (h + h.T)


# plane waves k+G at k = (1/4,1/4,1/4) in units of 2 pi / lattice constant
unit = 2 * np.pi / LATTICE
ints = np.arange(-5, 6)
mesh = np.array(np.meshgrid(ints, ints, ints)).reshape(3, -1).T
waves = (mesh + 0.25) * unit
waves = waves[np.linalg.norm(waves, axis=1) <= K_MAX]
k_len = np.linalg.norm(waves, axis=1)
k_hat = waves / k_len[:, None]
N_PW = len(waves)
VOLUME = LATTICE**3


def bands(p_apw, lo_energies=(), atom=True, core=None):
    """Eigenvalues and weight of each state on the core orbital.
    p_apw: p channel as APW+lo (True) or LAPW (False)."""
    q = np.linalg.norm(waves[:, None] - waves[None], axis=2) * R
    safe = np.where(q < 1e-9, 1.0, q)
    shape = np.where(q < 1e-9, 1 / 3, spherical_jn(1, safe) / safe)
    step_fn = np.eye(N_PW) - 4 * np.pi * R**3 / VOLUME * shape
    n_loc = 3 * (int(p_apw) + len(lo_energies))
    size = N_PW + n_loc
    s, h = np.zeros((size, size)), np.zeros((size, size))
    s[:N_PW, :N_PW] = step_fn
    h[:N_PW, :N_PW] = 0.5 * (waves @ waves.T) * step_fn
    cosine = np.clip(k_hat @ k_hat.T, -1, 1)
    for l in range(L_MAX + 1):
        funcs = [radial(E_VAL, l, atom), energy_derivative(E_VAL, l, atom)]
        if l == 1:
            funcs += [radial(e, 1, atom) for e in lo_energies]
        o, ham = sphere_matrices(funcs)
        value = spherical_jn(l, k_len * R)
        slope = k_len * spherical_jn(l, k_len * R, derivative=True)
        coef = np.zeros((N_PW, len(funcs)))
        if l == 1 and p_apw:
            coef[:, 0] = value / funcs[0][-2]
        else:
            match = np.array([[g[-2] for g in funcs[:2]],
                              [g[-1] for g in funcs[:2]]])
            coef[:, :2] = np.linalg.solve(match, np.array([value, slope])).T
        if l != 1:
            ang = 4*np.pi*(2*l + 1) / VOLUME * eval_legendre(l, cosine)
            s[:N_PW, :N_PW] += ang * (coef @ o @ coef.T)
            h[:N_PW, :N_PW] += ang * (coef @ ham @ coef.T)
            continue
        # p channel: explicit x, y, z components so that local functions fit
        local = []
        for j in range(1 if p_apw else 2, len(funcs)):
            d = np.zeros(len(funcs))
            d[j] = 1.0
            d[0] = -funcs[j][-2] / funcs[0][-2]
            local.append(d / np.sqrt(d @ o @ d))
        p_coef = []
        for i in range(3):
            c = np.zeros((size, len(funcs)))
            c[:N_PW] = np.sqrt(12*np.pi/VOLUME) * k_hat[:, [i]] * coef
            for j, d in enumerate(local):
                c[N_PW + 3*j + i] = d
            s += c @ o @ c.T
            h += c @ ham @ c.T
            p_coef.append(c)
        on_core = np.zeros(len(funcs))
        if core is not None:
            on_core = np.array([simpson(core[:M] * g[:M] * r_in, dx=STEP)
                                for g in funcs])
    e, vec = eigh(h, s)
    weight = sum((vec.T @ c @ on_core)**2 for c in p_coef)
    return e, weight


# --- crystal code against the empty lattice, where E = |k+G|^2 / 2
free = np.sort(k_len**2 / 2)[:4]
empty_error = 0.0
for scheme in (False, True):
    found = bands(scheme, atom=False)[0][:4]
    empty_error = max(empty_error, np.max(np.abs(found - free)))
assert empty_error < 2e-3

# --- core levels of the muffin-tin well: finite differences
dr = 0.0025
r_fd = dr * np.arange(1, 4800)
v_fd = np.where(r_fd < R, inner_potential(r_fd), 0.0)


def deep_levels(l):
    diag = 1 / dr**2 + l*(l + 1) / (2 * r_fd**2) + v_fd
    off = np.full(len(r_fd) - 1, -0.5 / dr**2)
    return eigh_tridiagonal(diag, off, eigvals_only=True,
                            select="v", select_range=(-200.0, -0.5))


s_levels, p_levels = deep_levels(0), deep_levels(1)
assert len(s_levels) == 2 and len(p_levels) == 1


# --- the 2p level again, by matching to the decaying outer solution
def mismatch(energy):
    f, fp = radial(energy, 1)[-2:]
    kap = np.sqrt(-2 * energy)
    return (fp * spherical_kn(1, kap * R)
            - f * kap * spherical_kn(1, kap * R, derivative=True))


e_core = brentq(mismatch, p_levels[0] - 0.05, p_levels[0] + 0.05)
assert abs(e_core - p_levels[0]) < 5e-3
core_fn = radial(e_core, 1)
kappa = np.sqrt(-2 * e_core)
tail = quad(lambda x: (core_fn[-2] * spherical_kn(1, kappa * x)
                       / spherical_kn(1, kappa * R) * x)**2, R, R + 20)[0]
inside = 1 / (1 + tail)      # part of the 2p orbital inside the sphere

# --- four basis sets
runs = {
    "LAPW": bands(False, core=core_fn),
    "APW+lo": bands(True, core=core_fn),
    "APW+lo + high LO": bands(True, (E_HIGH,), core=core_fn),
    "APW+lo + semicore LO": bands(True, (e_core,), core=core_fn),
}
cut = e_core / 2             # separates semicore from valence bands
plain = runs["APW+lo"]
semi = runs["APW+lo + semicore LO"]
top = semi[0][3] + 1e-2      # just above the highest band that is filled
deep = {name: int(np.sum(run[0] < cut)) for name, run in runs.items()}
filled = {name: int(np.sum(run[0] < top)) for name, run in runs.items()}
assert list(deep.values()) == [0, 0, 0, 2 * L_SEMI + 1]
assert filled["LAPW"] == filled["APW+lo"] == filled["APW+lo + high LO"]
assert filled["APW+lo + semicore LO"] - filled["APW+lo"] == 2*L_SEMI + 1
assert abs(runs["LAPW"][0][0] - plain[0][0]) < 5e-3
assert abs(np.mean(semi[0][:3]) - e_core) < 5e-3
assert abs(semi[0][3] - plain[0][0]) < 2e-2

# --- interlacing: three added functions shift the count by three at most
for bigger in (semi, runs["APW+lo + high LO"]):
    assert np.all(bigger[0][:20] <= plain[0][:20] + 1e-6)
    assert np.all(plain[0][:20] <= bigger[0][3:23] + 1e-6)


# --- bookkeeping
def fill(run, n_band):
    energies, weight = run
    occ = np.clip(n_band - 2.0 * np.arange(len(energies)), 0, 2)
    return {"valence": occ[energies > cut].sum(),
            "shell": occ @ weight,
            "top": energies[occ > 0].max(),
            "sum": occ @ energies}


core_small = 2 * len(s_levels)
core_full = core_small + SEATS * len(p_levels)
n_small, n_large = Z - core_full, Z - core_small
cases = [
    ("A no LO, 2p in core", plain, core_full, n_small),
    ("B LO, 2p moved to bands", semi, core_small, n_large),
    ("C LO, core and N_band unchanged", semi, core_full, n_small),
    ("D LO, core unchanged, N_band raised", semi, core_full, n_large),
    ("E no LO, 2p removed from core", plain, core_small, n_large),
]
table = []
for name, run, n_core, n_band in cases:
    res = fill(run, n_band)
    in_core = n_core - core_small
    res["shell"] += in_core * inside
    res["sum"] += in_core * e_core
    res.update(name=name, core=n_core, band=n_band, total=n_core + n_band)
    table.append(res)

for res, shell, valence, extra in zip(table, (6, 6, 8, 12, 0),
                                      (2, 2, 0, 2, 8), (0, 0, 0, 6, 0)):
    assert abs(res["shell"] - shell * inside) < 0.3
    assert abs(res["valence"] - valence) < 1e-9
    assert res["total"] - Z == extra
assert abs(table[0]["sum"] - table[1]["sum"]) < 0.05
# unchanged N_band: the valence bands lose min(N_band, 2(2l+1)) electrons
for n in (2, 4, 6, 8, 12):
    lost = fill(plain, n)["valence"] - fill(semi, n)["valence"]
    assert abs(lost - min(n, SEATS)) < 1e-9

# --- output
print(f"nuclear charge: {Z}")
print(f"screening length: {SCREEN:.2f} bohr")
print(f"sphere radius: {R:.2f} bohr; lattice constant: {LATTICE:.2f} bohr")
print(f"valence energy parameter: {E_VAL:.2f} hartree")
print(f"high LO energy parameter: {E_HIGH:.2f} hartree")
print(f"plane-wave cutoff: {K_MAX:.2f} 1/bohr; plane waves: {N_PW}")
print(f"largest empty-lattice error: {empty_error:.1e} hartree")
print(f"2p core level, matching: {e_core:.4f} hartree"
      f" = {e_core * HARTREE_EV:.2f} eV")
print(f"2p core level, finite differences: {p_levels[0]:.4f} hartree")
print(f"2p charge outside the sphere: {100 * (1 - inside):.3f} percent")
print(f"seats in the semicore shell, 2(2l+1): {SEATS}")
print("basis: functions / bands at 2p energy / bands up to valence top")
for name, run in runs.items():
    print(f"  {name}: {len(run[0])} / {deep[name]} / {filled[name]}")
print("semicore bands with LO (hartree):",
      " ".join(f"{e:.4f}" for e in semi[0][:3]))
print("next bands with LO (hartree):",
      " ".join(f"{e:.4f}" for e in semi[0][3:7]))
print("lowest bands, APW+lo without LO (hartree):",
      " ".join(f"{e:.4f}" for e in plain[0][:4]))
print(f"lowest band, LAPW without LO: {runs['LAPW'][0][0]:.4f} hartree")
for res in table:
    print(f"case {res['name']}")
    print(f"  electrons: core {res['core']}, bands {res['band']},"
          f" total {res['total']}, excess {res['total'] - Z}")
    print(f"  electrons in 2p orbital (in sphere): {res['shell']:.3f};"
          f" in valence bands: {res['valence']:.0f}")
    print(f"  highest filled level: {res['top']:.4f} hartree;"
          f" 2p+band eigenvalue sum: {res['sum']:.4f} hartree")
drop = table[2]["top"] - table[1]["top"]
print(f"highest filled level, C minus B: {drop:.4f} hartree"
      f" = {drop * HARTREE_EV:.2f} eV")
print(f"eigenvalue sum, B minus A: "
      f"{table[1]['sum'] - table[0]['sum']:.4f} hartree")
print(f"eigenvalue sum, C minus B: "
      f"{table[2]['sum'] - table[1]['sum']:.4f} hartree")
print("all tests passed")
```

Running it gives:

```
nuclear charge: 12
screening length: 0.40 bohr
sphere radius: 2.50 bohr; lattice constant: 6.00 bohr
valence energy parameter: 0.20 hartree
high LO energy parameter: 3.00 hartree
plane-wave cutoff: 3.30 1/bohr; plane waves: 133
largest empty-lattice error: 5.1e-05 hartree
2p core level, matching: -1.1660 hartree = -31.73 eV
2p core level, finite differences: -1.1661 hartree
2p charge outside the sphere: 0.130 percent
seats in the semicore shell, 2(2l+1): 6
basis: functions / bands at 2p energy / bands up to valence top
  LAPW: 133 / 0 / 1
  APW+lo: 136 / 0 / 1
  APW+lo + high LO: 139 / 0 / 1
  APW+lo + semicore LO: 139 / 3 / 4
semicore bands with LO (hartree): -1.1660 -1.1660 -1.1660
next bands with LO (hartree): 0.1164 0.3684 0.3684 0.4200
lowest bands, APW+lo without LO (hartree): 0.1164 0.3684 0.3684 0.4200
lowest band, LAPW without LO: 0.1164 hartree
case A no LO, 2p in core
  electrons: core 10, bands 2, total 12, excess 0
  electrons in 2p orbital (in sphere): 5.993; in valence bands: 2
  highest filled level: 0.1164 hartree; 2p+band eigenvalue sum: -6.7633 hartree
case B LO, 2p moved to bands
  electrons: core 4, bands 8, total 12, excess 0
  electrons in 2p orbital (in sphere): 5.993; in valence bands: 2
  highest filled level: 0.1164 hartree; 2p+band eigenvalue sum: -6.7633 hartree
case C LO, core and N_band unchanged
  electrons: core 10, bands 2, total 12, excess 0
  electrons in 2p orbital (in sphere): 7.990; in valence bands: 0
  highest filled level: -1.1660 hartree; 2p+band eigenvalue sum: -9.3281 hartree
case D LO, core unchanged, N_band raised
  electrons: core 10, bands 8, total 18, excess 6
  electrons in 2p orbital (in sphere): 11.985; in valence bands: 2
  highest filled level: 0.1164 hartree; 2p+band eigenvalue sum: -13.7593 hartree
case E no LO, 2p removed from core
  electrons: core 4, bands 8, total 12, excess 0
  electrons in 2p orbital (in sphere): 0.003; in valence bands: 8
  highest filled level: 0.4200 hartree; 2p+band eigenvalue sum: 2.5465 hartree
highest filled level, C minus B: -1.2824 hartree = -34.90 eV
eigenvalue sum, B minus A: 0.0000 hartree
eigenvalue sum, C minus B: -2.5648 hartree
all tests passed
```
